# Permeable steps on a periodic ring of three terraces: a numerical check

```python
# Result under test: on a periodic ring of three terraces, step permeability P
# has no effect on densities or step velocities when attachment is fast, but
# makes each step feel the terrace it does not touch when attachment is slow.
# Symbols: width[i] = terrace ahead of step i (terrace i-1 lies behind it),
# theta = adatom coverage, eq[i] = equilibrium coverage at step i,
# D = diffusivity, F = deposition rate, Kp / Km = attachment velocity from
# ahead / behind, P = permeability, v = step velocity.
# Closed form: Delta = Kp*Km + P*(Kp+Km), Lam = D*P/Delta,
# R = D*(Kp+Km)/Delta, S = D*(Kp-Km)/Delta, and q = D*(right-left)/width.
import numpy as np
from scipy import constants


def solve_bvp_ring(width, eq, D, F, Kp, Km, P, desorb=0.0, sweep=None):
    """Collocation solution of the diffusion problem with its edge laws.
    sweep = step velocities used for adatoms swept up by moving steps."""
    width = np.asarray(width, float)
    n = len(width)
    sweep = np.zeros(n) if sweep is None else sweep
    k = np.arange(5)
    A = np.zeros((5 * n, 5 * n))
    rhs = np.zeros(5 * n)
    row = 0
    for i in range(n):
        here = slice(5 * i, 5 * i + 5)
        j = (i - 1) % n
        back = slice(5 * j, 5 * j + 5)
        for s in (0.2, 0.5, 0.8):
            curvature = k * (k - 1) * s ** np.maximum(k - 2, 0)
            A[row, here] = D * curvature / width[i] - desorb * width[i] * s**k
            rhs[row] = -F * width[i]
            row += 1
        value_a = (k == 0).astype(float)
        slope_a = (k == 1) / width[i]
        value_b = np.ones(5)
        slope_b = k / width[j]
        A[row, here] += D * slope_a + (sweep[i] - Kp - P) * value_a
        A[row, back] += P * value_b
        rhs[row] = -Kp * eq[i]
        row += 1
        A[row, back] += -D * slope_b - (sweep[i] + Km + P) * value_b
        A[row, here] += P * value_a
        rhs[row] = -Km * eq[i]
        row += 1
    c = np.linalg.solve(A, rhs).reshape(n, 5)
    ahead = c[:, 0]
    behind = np.roll(c.sum(axis=1), 1)
    into_ahead = D * c[:, 1] / width + sweep * ahead
    into_behind = -np.roll(D * (c @ k) / width, 1) - sweep * behind
    s = np.linspace(0, 1, 101)
    peak = (c @ (s[None, :] ** k[:, None])).max()
    return dict(v=into_ahead + into_behind, ahead=ahead, behind=behind,
                peak=peak)


def closed_form(width, eq, D, F, Kp, Km, P):
    width, eq = np.asarray(width, float), np.asarray(eq, float)
    Delta = Kp * Km + P * (Kp + Km)
    Lam, R, S = D * P / Delta, D * (Kp + Km) / Delta, D * (Kp - Km) / Delta
    nxt, prev = np.roll(width, -1), np.roll(width, 1)
    b = D * (np.roll(eq, -1) - eq) + F / 2 * (Lam * (nxt - prev) + S * width)
    m = width + R + 3 * Lam
    Q = np.sum(b / m) / (1 - Lam * np.sum(1 / m))
    q = (b + Lam * Q) / m
    v = F * (width + prev) / 2 + q - np.roll(q, 1)
    return dict(v=v, q=q, Q=Q, b=b, m=m, Lam=Lam, R=R, S=S)


def decay_factor(width, Lam, R):
    c = 2 + (width + R) / Lam
    return (c - np.sqrt(c * c - 4)) / 2


# ---- Tests in scaled units (D = F = 1) ----
w = np.array([0.6, 1.0, 1.7])
e = np.array([0.30, 0.45, 0.20])
rng = np.random.default_rng(4)
for _ in range(30):
    Kp, Km, P = 10 ** rng.uniform(-2, 2, 3)
    ww, ee = rng.uniform(0.3, 2.0, 3), rng.uniform(0, 1, 3)
    direct = solve_bvp_ring(ww, ee, 1, 1, Kp, Km, P)
    formula = closed_form(ww, ee, 1, 1, Kp, Km, P)
    assert np.allclose(direct["v"], formula["v"], rtol=1e-8, atol=1e-8)
    q_direct = (np.roll(direct["behind"], -1) - direct["ahead"]) / ww
    assert np.allclose(q_direct, formula["q"], rtol=1e-8, atol=1e-8)

# Fast attachment: no effect of P, even when P is as large as K.
q_eq = (np.roll(e, -1) - e) / w
v_eq = (w + np.roll(w, 1)) / 2 + q_eq - np.roll(q_eq, 1)
K = 1e6
for P in (0.0, 1.0, 1e3, 1e6, 1e8):
    r = solve_bvp_ring(w, e, 1, 1, K, K, P)
    assert np.allclose(r["v"], v_eq, atol=3e-5)
    assert np.allclose(r["ahead"], e, atol=1e-5)
    assert np.allclose(r["behind"], e, atol=1e-5)
# With P = K a finite current crosses the step although v is unchanged.
r = solve_bvp_ring(w, e, 1, 1, K, K, K)
crossing = K * (r["ahead"] - r["behind"])
current_a = w / 2 + q_eq
current_b = np.roll(w / 2 - q_eq, 1)
assert np.allclose(crossing, (current_a - current_b) / 3, atol=1e-4)
assert np.max(np.abs(crossing)) > 0.05

# Step 0 touches terraces 2 and 0; terrace 1 is the untouched one.
wider = w + np.array([0, 0.1, 0])


def response(Kp, Km, P):
    return (solve_bvp_ring(wider, e, 1, 1, Kp, Km, P)["v"][0]
            - solve_bvp_ring(w, e, 1, 1, Kp, Km, P)["v"][0]) / 0.1


assert abs(response(0.02, 0.01, 0.0)) < 1e-9
for P in (1e-6, 1e-4, 1e-3):
    Kp, Km = 2e-4, 1e-4
    assert abs(response(Kp, Km, P) - P / (Kp + Km + 3 * P)) < 2e-3
v_slow = solve_bvp_ring(w, e, 1, 1, 2e-6, 1e-6, 1.0)["v"]
assert np.allclose(v_slow, w.sum() / 3, atol=1e-4)

# Long ring: the influence of one terrace decays geometrically.
n = 40
Kp, Km, P = 0.15, 0.10, 1.5
even = np.ones(n)
odd_one = even.copy()
odd_one[0] += 0.05
dv = (solve_bvp_ring(odd_one, np.zeros(n), 1, 1, Kp, Km, P)["v"]
      - solve_bvp_ring(even, np.zeros(n), 1, 1, Kp, Km, P)["v"])
Delta = Kp * Km + P * (Kp + Km)
lam_test = decay_factor(1.0, P / Delta, (Kp + Km) / Delta)
assert np.allclose(dv[4:9] / dv[3:8], lam_test, rtol=1e-4)

# ---- Worked example: rough step-flow epitaxy regime, nm, s, eV, K ----
T, a, nu, F = 1000.0, 0.4, 1e13, 0.1
E_diff, E_ahead, E_behind, E_perm, E_form = 1.0, 0.55, 0.60, 0.35, 0.50
width = np.array([20.0, 30.0, 50.0])
kT = constants.k / constants.e * T
D = a**2 * nu / 4 * np.exp(-E_diff / kT)
Kp = D / a * np.exp(-E_ahead / kT)
Km = D / a * np.exp(-E_behind / kT)
P = D / a * np.exp(-E_perm / kT)
Kfast = D / a
theta_eq = np.exp(-E_form / kT)
eq = np.full(3, theta_eq)
widened = width + np.array([0, 10.0, 0])
cases = {"fast, P=0": (Kfast, Kfast, 0.0), "fast, P>0": (Kfast, Kfast, P),
         "slow, P=0": (Kp, Km, 0.0), "slow, P>0": (Kp, Km, P)}
result, shift = {}, {}
for name, (k1, k2, p) in cases.items():
    result[name] = solve_bvp_ring(width, eq, D, F, k1, k2, p)
    v_wide = solve_bvp_ring(widened, eq, D, F, k1, k2, p)["v"]
    shift[name] = v_wide[0] - result[name]["v"][0]
    check = closed_form(width, eq, D, F, k1, k2, p)["v"]
    assert np.allclose(result[name]["v"], check, atol=1e-6)
full = closed_form(width, eq, D, F, Kp, Km, P)
base = result["slow, P>0"]
v_base = base["v"]
assert abs(shift["slow, P>0"]) > 100 * abs(shift["fast, P>0"])
assert abs(shift["slow, P=0"]) < 1e-6
v_huge = solve_bvp_ring(width, eq, D, F, Kfast, Kfast, 1e3 * Kfast)["v"]
huge_effect = np.max(np.abs(v_huge - result["fast, P=0"]["v"]))
fast_effect = np.max(np.abs(result["fast, P>0"]["v"]
                            - result["fast, P=0"]["v"]))
slow_effect = np.max(np.abs(v_base - result["slow, P=0"]["v"]))
lam = decay_factor(width.mean(), full["Lam"], full["R"])

# Sizes of neglected effects, for the slow permeable case.
E_des, A_rep, beta = 3.0, 0.05, 0.2
desorb = nu * np.exp(-E_des / kT)
v_des = solve_bvp_ring(width, eq, D, F, Kp, Km, P, desorb=desorb)["v"]
v_sweep = v_base.copy()
for _ in range(8):
    v_sweep = solve_bvp_ring(width, eq, D, F, Kp, Km, P, sweep=v_sweep)["v"]
mu = 2 * A_rep * a**2 * (1 / width**3 - 1 / np.roll(width, 1)**3)
v_rep = solve_bvp_ring(width, eq * np.exp(mu / kT), D, F, Kp, Km, P)["v"]
err_des, err_sweep, err_rep = [np.max(np.abs(x - v_base))
                               for x in (v_des, v_sweep, v_rep)]
assert max(err_des, err_sweep, err_rep) < 0.02 * v_base.mean()
drive = kT * np.log(base["peak"] / theta_eq)
barrier = np.pi * beta**2 * a**2 / drive
radius = beta * a**2 / drive
nuclei = (D * base["peak"]**2 / a**4 * np.exp(-barrier / kT)
          * width.max()**2 / F)
assert nuclei < 1e-3
relax = width.sum() / (3 * (Kp + Km)) + width.max()**2 / D
assert relax * F < 0.01
barrier_shift = []
for change in (-0.1, 0.1):
    p = D / a * np.exp(-(E_perm + change) / kT)
    barrier_shift.append(closed_form(widened, eq, D, F, Kp, Km, p)["v"][0]
                         - closed_form(width, eq, D, F, Kp, Km, p)["v"][0])


def show(values, digits=4):
    return ", ".join(f"{x:.{digits}g}" for x in values)


print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"lattice length {a} nm, attempt rate {nu:.0e} 1/s")
print(f"deposition rate F {F} ML/s")
print(f"diffusion barrier {E_diff} eV, adatom formation {E_form} eV")
print(f"extra attachment barriers ahead, behind {E_ahead}, {E_behind} eV")
print(f"extra permeation barrier {E_perm} eV")
print(f"terrace widths 1,2,3: {show(width)} nm")
print(f"D {D:.4g} nm2/s, equilibrium coverage {theta_eq:.4g}")
print(f"slow K ahead, behind {Kp:.4g}, {Km:.4g} nm/s")
print(f"P {P:.4g} nm/s, fast K (both sides) {Kfast:.4g} nm/s")
print(f"D/K ahead, behind, D/P: {show([D/Kp, D/Km, D/P])} nm")
print(f"slow: Lambda, R, S {show([full['Lam'], full['R'], full['S']])} nm")
print(f"slow: m 1,2,3 {show(full['m'], 5)} nm")
print(f"slow: b 1,2,3 {show(full['b'], 5)} nm2/s")
print(f"slow: Q {full['Q']:.5f} nm/s")
print(f"slow: q 1,2,3 {show(full['q'], 5)} nm/s")
for name in cases:
    print(f"{name}: v of steps 1,2,3 {show(result[name]['v'], 5)} nm/s")
print("terrace 2 widened by 10 nm, change of v of step 1:")
for name in cases:
    value = shift[name]
    text = "below 1e-6" if abs(value) < 1e-6 else f"{value:.4g}"
    print(f"  {name}: {text} nm/s")
print(f"  small-K,P formula {10*F*P/(Kp+Km+3*P):.4f} nm/s")
print(f"  K to 0 limit {10*F/3:.4f} nm/s")
print(f"largest effect of P on v, fast {fast_effect:.3g} nm/s")
print(f"same, fast with P = 1000 K {huge_effect:.3g} nm/s")
print(f"largest effect of P on v, slow {slow_effect:.4g} nm/s")
print(f"slow: excess coverage ahead {show(base['ahead']-theta_eq)}")
print(f"slow: excess coverage behind {show(base['behind']-theta_eq)}")
cross = P * (base["ahead"] - base["behind"])
print(f"slow: current crossing steps backward {show(cross)} nm/s")
print(f"long ring, mean width {width.mean():.2f} nm: decay factor {lam:.4f}")
print("neglected effects, slow permeable case:")
print(f"  desorption barrier {E_des} eV, rate {desorb:.3g} 1/s")
print(f"  desorption changes v by at most {err_des:.2g} nm/s")
print(f"  swept adatoms change v by at most {err_sweep:.2g} nm/s")
print(f"  repulsion strength {A_rep} eV nm")
print(f"  repulsion changes v by at most {err_rep:.2g} nm/s")
print(f"  step energy {beta} eV/nm, peak coverage {base['peak']:.4g}")
print(f"  critical island radius {radius:.3g} nm")
print(f"  nucleation barrier {barrier:.3g} eV = {barrier/kT:.3g} kT")
print(f"  islands per (50 nm)^2 per monolayer time {nuclei:.1g}")
print(f"  relaxation time below {relax:.2g} s, monolayer time {1/F:.0f} s")
print("permeation barrier -0.1, +0.1 eV: change of v of step 1")
print(f"  on widening terrace 2: {show(barrier_shift)} nm/s")
print("all assertions hold")
```

Running it gives:

```
temperature 1000 K, kT 0.08617 eV
lattice length 0.4 nm, attempt rate 1e+13 1/s
deposition rate F 0.1 ML/s
diffusion barrier 1.0 eV, adatom formation 0.5 eV
extra attachment barriers ahead, behind 0.55, 0.6 eV
extra permeation barrier 0.35 eV
terrace widths 1,2,3: 20, 30, 50 nm
D 3.65e+06 nm2/s, equilibrium coverage 0.003021
slow K ahead, behind 1.543e+04, 8637 nm/s
P 1.571e+05 nm/s, fast K (both sides) 9.125e+06 nm/s
D/K ahead, behind, D/P: 236.6, 422.6, 23.23 nm
slow: Lambda, R, S 146.5, 22.44, 6.332 nm
slow: m 1,2,3 481.94, 491.94, 511.94 nm
slow: b 1,2,3 -140.17, 229.25, -57.419 nm2/s
slow: Q 0.56235 nm/s
slow: q 1,2,3 -0.1199, 0.63348, 0.048764 nm/s
fast, P=0: v of steps 1,2,3 3.5, 2.5, 4 nm/s
fast, P>0: v of steps 1,2,3 3.4997, 2.5006, 3.9996 nm/s
slow, P=0: v of steps 1,2,3 3.1181, 2.631, 4.2509 nm/s
slow, P>0: v of steps 1,2,3 3.3313, 3.2534, 3.4153 nm/s
terrace 2 widened by 10 nm, change of v of step 1:
  fast, P=0: below 1e-6 nm/s
  fast, P>0: 0.0002257 nm/s
  slow, P=0: below 1e-6 nm/s
  slow, P>0: 0.2955 nm/s
  small-K,P formula 0.3171 nm/s
  K to 0 limit 0.3333 nm/s
largest effect of P on v, fast 0.000645 nm/s
same, fast with P = 1000 K 0.0195 nm/s
largest effect of P on v, slow 0.8356 nm/s
slow: excess coverage ahead 0.0001357, 0.0001353, 0.0001427
slow: excess coverage behind 0.0001434, 0.000135, 0.0001405
slow: current crossing steps backward -1.213, 0.04605, 0.3469 nm/s
long ring, mean width 33.33 nm: decay factor 0.5447
neglected effects, slow permeable case:
  desorption barrier 3.0 eV, rate 0.0076 1/s
  desorption changes v by at most 0.00082 nm/s
  swept adatoms change v by at most 0.00025 nm/s
  repulsion strength 0.05 eV nm
  repulsion changes v by at most 0.0015 nm/s
  step energy 0.2 eV/nm, peak coverage 0.003172
  critical island radius 7.58 nm
  nucleation barrier 4.76 eV = 55.3 kT
  islands per (50 nm)^2 per monolayer time 3e-17
  relaxation time below 0.0021 s, monolayer time 10 s
permeation barrier -0.1, +0.1 eV: change of v of step 1
  on widening terrace 2: 0.3051, 0.2682 nm/s
all assertions hold
```
